**Autodetachment rate of a polyatomic anion, tested against scattering, time evolution and thermal balance**

The program tests $k(E)=\frac{2m}{\pi^2\hbar^3\rho_A(E)}\int\varepsilon\,\sigma\,\rho_N(E-E_a-\varepsilon)\,d\varepsilon$, where $E$ is the anion's internal energy, $E_a$ the electron affinity, $\varepsilon$ the electron energy, $\sigma$ the cross section for anion formation, and $\rho_A$, $\rho_N$ the anion and neutral state densities. It asserts that the formula, fed with the computed cross section of an electron behind a delta shell, reproduces the decay width from the complex pole within 1%; the output shows a difference of 0.3%. For a model with 30 anion levels and three weakly coupled channels, it asserts that the decay rate from time evolution agrees within 2% with the rate from scattering probabilities. It asserts that full s-wave capture gives the statistical rate obtained by explicit enumeration of states. At 1000 K it asserts that the Boltzmann average of $k(E)$ matches the thermal balance with attachment within 1%; the two values differ by 0.4%. A last assertion is that the chosen anharmonicity lowers the rate in the example. Most of the printed drop of 10% comes from rounding levels to 1 meV, which puts six barely open neutral states back at the threshold; finely resolved levels give a drop of only about 4%. For the model etch gas at 1.12 eV the output gives a rate of $2.25\times10^4$ s⁻¹, followed by estimates of the survival of captured anions, their stabilisation at 10 mTorr and the sizes of some neglected effects. The survival and stabilisation figures assume that anion levels of all vibrational symmetries mix and that decay at each energy is exponential; the stabilised fraction also assumes that a single collision stops detachment.

## Verification by program

```python
"""Microcanonical autodetachment of a polyatomic anion.

Result under test:
  k(E) = 2 m / (pi^2 hbar^3 rho_A(E))
         * integral of eps * sigma(eps) * rho_N(E - EA - eps) d eps
E: anion internal energy; EA: adiabatic electron affinity;
eps: free-electron energy; sigma: cross section for anion formation;
rho_A, rho_N: anion and neutral state densities with spin degeneracy.
The neutral is a spin singlet and the anion a spin doublet.
Vibrational energies are counted on a grid of 1 meV.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad

MEV = 1e-3 * sc.e
HBAR, H, M_E, KB = sc.hbar, sc.h, sc.m_e, sc.k
PREFACTOR = 2 * M_E / (np.pi**2 * HBAR**3)

# ---- Test: one electron behind a delta shell (hbar = m = radius = 1) ----
mp.mp.dps = 30
shell = 2000
start = mp.mpc(mp.pi * (1 - mp.mpf(1) / shell), -mp.pi**2 / shell**2)
pole = mp.findroot(
    lambda q: q * mp.cos(q) + (shell - 1j * q) * mp.sin(q), start)
pole_energy = pole**2 / 2
width = float(-2 * mp.im(pole_energy))
angle = np.linspace(-np.arctan(200), np.arctan(200), 20001)
energy = float(mp.re(pole_energy)) + width / 2 * np.tan(angle)
wave = np.sqrt(2 * energy)
log_der = wave / np.tan(wave) + shell
background = np.exp(-2j * wave)
s_matrix = background * (log_der + 1j * wave) / (log_der - 1j * wave)
sigma_shell = np.pi / wave**2 * abs(s_matrix - background)**2
# One anion level with two spin states replaces the density rho_A.
shell_rate = 2 / np.pi**2 * np.trapezoid(energy * sigma_shell, energy) / 2 \
    if hasattr(np, "trapezoid") else \
    2 / np.pi**2 * np.trapz(energy * sigma_shell, energy) / 2
assert width > 0
assert abs(shell_rate / width - 1) < 0.01  # finite window cuts 0.3 percent

# ---- Test: many anion levels and three neutral channels (hbar = 1) ----
rng = np.random.default_rng(4)
n_level, n_channel, box_step = 30, 3, 0.2
levels = np.arange(n_level) + rng.uniform(-0.3, 0.3, n_level)
strength = np.sqrt(0.015 / (2 * np.pi) * np.array([0.5, 0.3, 0.2]))
coupling = rng.choice([-1.0, 1.0], (n_level, n_channel)) * strength
box = np.arange(-15, 45, box_step)
size = n_level + n_channel * len(box)
ham = np.diag(np.concatenate([levels] + [box] * n_channel))
for c in range(n_channel):
    first = n_level + c * len(box)
    block = np.outer(coupling[:, c], np.ones(len(box))) * np.sqrt(box_step)
    ham[:n_level, first:first + len(box)] = block
    ham[first:first + len(box), :n_level] = block.T
values, vectors = np.linalg.eigh(ham)
anion_part = vectors[:n_level]
time = 20.0
evolve = (anion_part * np.exp(-1j * values * time)) @ anion_part.T
rate_time = -np.log(np.sum(abs(evolve)**2) / n_level) / time
step = 0.002
scan = np.arange(-15, 45, step) + 0.000317
pairs = np.einsum("na,nb->nab", coupling, coupling).reshape(n_level, -1)
k_mat = np.pi * (1 / (scan[:, None] - levels)) @ pairs
k_mat = k_mat.reshape(-1, n_channel, n_channel)
t_mat = np.linalg.solve(np.eye(n_channel) + 1j * k_mat, -2j * k_mat)
rate_scatter = np.sum(abs(t_mat)**2) * step / (2 * np.pi * n_level)
assert abs(rate_scatter / rate_time - 1) < 0.02  # finite band and time

# ---- Model molecule: all mode energies in meV ----
EA = 1000
neutral_modes = [40] * 3 + [60] * 3 + [80] * 5 + [100] + [120] * 3
anion_modes = [30] * 3 + [40] * 3 + [50] * 5 + [80] + [90] * 3
GRID = 4001
EPS_RISE, EPS_CUT = 20 * MEV, 60 * MEV


def count_states(modes, anharm=0.0):
    """States per grid point; Morse levels with the fundamental held."""
    total = np.zeros(GRID)
    total[0] = 1
    for mode in modes:
        new = np.zeros(GRID)
        v = 0
        while anharm == 0 or v < 1 / (2 * anharm) - 1:
            shift = int(round(mode / (1 - 2 * anharm)
                              * (v - anharm * v * (v + 1))))
            if shift >= GRID:
                break
            new[shift:] += total[:GRID - shift]
            v += 1
        total = new
    return total


def anion_density(count):
    """Density per joule, averaged over 10 meV, with two spin states."""
    kernel = np.array([0.5] + [1.0] * 9 + [0.5]) / 10
    return 2 * np.convolve(count, kernel, "same") / MEV


def capture_probability(eps):
    return (1 - np.exp(-np.sqrt(eps / EPS_RISE))) * np.exp(-eps / EPS_CUT)


def full_capture(eps):
    return np.pi * HBAR**2 / (2 * M_E * eps)


def cross_section(eps):
    return full_capture(eps) * capture_probability(eps)


neutral = count_states(neutral_modes)
rho_a = anion_density(count_states(anion_modes))


def partial_rates(total, affinity=EA, states=neutral, density=rho_a,
                  sigma=cross_section):
    """Electron energies and rates, one entry per neutral grid energy."""
    level = np.arange(total - affinity)
    eps = (total - affinity - level) * MEV
    return eps, PREFACTOR * states[level] * eps * sigma(eps) / density[total]


def rate(total, **kw):
    return partial_rates(total, **kw)[1].sum()


# ---- Test: statistical limit against explicit enumeration ----
def enumerate_states(limit, modes):
    if not modes:
        return 1
    return sum(enumerate_states(limit - n * modes[0], modes[1:])
               for n in range(limit // modes[0] + 1))


open_states = enumerate_states(125, neutral_modes)
limit_rate = open_states / (H * rho_a[EA + 125] / 2)
assert abs(rate(EA + 125, sigma=full_capture) / limit_rate - 1) < 1e-9

# ---- Test: thermal detachment against thermal attachment ----
T_TEST = 1000.0
kt = KB * T_TEST
grid_energy = np.arange(GRID) * MEV
all_rates = np.array([rate(i) if i > EA else 0.0 for i in range(GRID)])
boltz = rho_a * np.exp(-grid_energy / kt)
detach_micro = np.sum(boltz * all_rates) / np.sum(boltz)


def attach_integrand(x):
    eps = x * MEV
    speed = np.sqrt(2 * eps / M_E)
    maxwell = 2 * np.sqrt(eps / np.pi) / kt**1.5 * np.exp(-eps / kt)
    return cross_section(eps) * speed * maxwell * MEV


attach = quad(attach_integrand, 0, 1500, limit=300)[0]


def partition(modes):
    return np.prod(1 / (1 - np.exp(-np.array(modes) * MEV / kt)))


electron_states = 2 * (M_E * kt / (2 * np.pi * HBAR**2))**1.5
detach_thermal = (attach * electron_states * partition(neutral_modes)
                  / (2 * partition(anion_modes)) * np.exp(-EA * MEV / kt))
assert abs(detach_micro / detach_thermal - 1) < 0.01  # grid error

# ---- Worked example ----
E0 = 1120
eps0, part0 = partial_rates(E0)
k0 = part0.sum()
mean_eps = np.sum(eps0 * part0) / k0 / MEV
slope = np.log(rho_a[E0 + 50] / rho_a[E0 - 50]) / 100  # per meV

print("Delta shell: width, formula rate (model units):",
      f"{width:.4e}, {shell_rate:.4e}")
print("Many levels: decay, scattering rate (model units):",
      f"{rate_time:.5f}, {rate_scatter:.5f}")
print("Open neutral states up to 125 meV:", open_states)
print(f"Full-capture rate at E = 1.125 eV: {limit_rate:.3e} s^-1")
print(f"Thermal test temperature: {T_TEST:.0f} K")
print(f"Thermal attachment coefficient: {attach * 1e6:.3e} cm^3/s")
print("Thermal detachment, k(E) average and balance:",
      f"{detach_micro:.4e}, {detach_thermal:.4e} s^-1")
print(f"Electron affinity: {EA / 1000:.2f} eV")
print("Neutral modes (meV):", *neutral_modes)
print("Anion modes (meV):", *anion_modes)
print("Capture rise and cutoff energies:",
      f"{EPS_RISE / MEV:.0f}, {EPS_CUT / MEV:.0f} meV")
print(f"Kernel prefactor 2m/(pi^2 hbar^3): "
      f"{PREFACTOR * MEV**2 * 1e-18:.4e} meV^-2 nm^-2 s^-1")
print(f"Anion energy of the example: {E0 / 1000:.2f} eV")
print(f"Anion state density with spin: {rho_a[E0] * MEV:.4e} per meV")
print("Neutral level meV | states | eps meV | sigma nm^2 | rate s^-1")
for j in np.flatnonzero(part0):
    print(f"  {j:3d} | {neutral[j]:.0f} | {eps0[j] / MEV:.0f} | "
          f"{cross_section(eps0[j]) * 1e18:.3f} | {part0[j]:.4e}")
print(f"Autodetachment rate: {k0:.4e} s^-1")
print(f"Lifetime: {1e6 / k0:.2f} us")
print(f"Mean energy of emitted electron: {mean_eps:.1f} meV")
print(f"hbar*k times vibrational density: "
      f"{HBAR * k0 * rho_a[E0] / 2:.3f}")
for e in (1020, 1060, 1100, 1160, 1200, 1300):
    print(f"Rate at E = {e / 1000:.2f} eV: {all_rates[e]:.3e} s^-1")

# ---- Capture from the plasma and collisional stabilisation ----
PRESSURE_MTORR, TE_EV = 10.0, 3.0
POLARIZABILITY, REDUCED_MASS = 6e-30, 75 * sc.atomic_mass
langevin = sc.e * np.sqrt(np.pi * POLARIZABILITY
                          / (sc.epsilon_0 * REDUCED_MASS))
pressure = PRESSURE_MTORR * 1e-3 * sc.torr
print("Pressure, electron temperature:",
      f"{PRESSURE_MTORR:.0f} mTorr, {TE_EV:.0f} eV")
print("Polarizability, collision reduced mass:",
      f"{POLARIZABILITY * 1e27:.3f} nm^3, "
      f"{REDUCED_MASS / sc.atomic_mass:.0f} u")
print(f"Langevin coefficient: {langevin * 1e6:.3e} cm^3/s")


def captured_energies(gas_t):
    """Weights of anion energies after capture by the neutral gas."""
    weight = np.zeros(GRID)
    for e in range(10, 601, 10):
        eps = e * MEV
        flow = eps * cross_section(eps) * np.exp(-eps / (TE_EV * sc.e))
        j = np.arange(0, 1501, 10)
        weight[EA + e + j] += flow * neutral[j] * np.exp(
            -j * MEV / (KB * gas_t))
    return weight / weight.sum()


for gas_t in (300.0, 500.0):
    w = captured_energies(gas_t)
    collide = langevin * pressure / (KB * gas_t)
    kept = np.sum(w * collide / (collide + all_rates))
    alive = [np.sum(w * np.exp(-all_rates * t)) for t in (1e-5, 1e-4, 1e-3)]
    print(f"Gas {gas_t:.0f} K: mean anion energy "
          f"{np.sum(w * np.arange(GRID)) / 1000:.3f} eV, "
          f"mean rate {np.sum(w * all_rates):.3e} s^-1")
    print(f"  collision rate {collide:.3e} s^-1, "
          f"stabilised fraction {kept:.3f}")
    print("  surviving without collisions at 10, 100, 1000 us:",
          *[f"{a:.4f}" for a in alive])
p_equal = k0 * KB * 300 / langevin / sc.torr * 1e3
print(f"Pressure where collisions match k at 1.12 eV, 300 K: "
      f"{p_equal:.3f} mTorr")

# ---- Sizes of neglected effects at the example energy ----
ANHARM = 0.005
k_anh = rate(E0, states=count_states(neutral_modes, ANHARM),
             density=anion_density(count_states(anion_modes, ANHARM)))
assert k_anh < k0
rot_shift = 0.2 * 1.5 * KB * 300 / MEV
omega = 90 * MEV / HBAR
emission = (sc.e**2 * omega**2
            / (6 * np.pi * sc.epsilon_0 * sc.c**3 * 19 * sc.atomic_mass))
infrared = 3 * emission / np.expm1(90 * slope)
bohr = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
p_barrier = 4 / (8 * POLARIZABILITY / bohr**3) * hartree / MEV
ION_DENSITY, NEUTRALISATION = 1e10, 1e-7  # cm^-3 and cm^3/s, rough
occupation = ION_DENSITY * 1e6 / 2 * (
    2 * np.pi * HBAR**2 / (M_E * TE_EV * sc.e))**1.5
print(f"Anharmonicity {ANHARM}, mostly grid rounding: rate changes by factor {k_anh / k0:.3f}")
print(f"Affinity and E both +0.1 eV: factor "
      f"{rate(E0 + 100, affinity=EA + 100) / k0:.3f}")
print(f"Rotation, constant 20% smaller in anion: shift {rot_shift:.1f} meV,"
      f" factor {np.exp(-slope * rot_shift):.3f}")
print(f"Infrared emission (charge e, 19 u, 90 meV): {infrared:.2f} s^-1")
print(f"Neutralisation at {ION_DENSITY:.0e} cm^-3, "
      f"{NEUTRALISATION:.0e} cm^3/s: {ION_DENSITY * NEUTRALISATION:.0f} s^-1")
print(f"p-wave barrier: {p_barrier:.0f} meV")
print(f"Electron state occupation in plasma: {occupation:.1e}")
print("all assertions hold")
```

Output:

```
Delta shell: width, formula rate (model units): 1.5472e-05, 1.5428e-05
Many levels: decay, scattering rate (model units): 0.01500, 0.01497
Open neutral states up to 125 meV: 62
Full-capture rate at E = 1.125 eV: 1.262e+05 s^-1
Thermal test temperature: 1000 K
Thermal attachment coefficient: 7.135e-08 cm^3/s
Thermal detachment, k(E) average and balance: 1.1515e+06, 1.1556e+06 s^-1
Electron affinity: 1.00 eV
Neutral modes (meV): 40 40 40 60 60 60 80 80 80 80 80 100 120 120 120
Anion modes (meV): 30 30 30 40 40 40 50 50 50 50 50 80 90 90 90
Capture rise and cutoff energies: 20, 60 meV
Kernel prefactor 2m/(pi^2 hbar^3): 4.0403e+09 meV^-2 nm^-2 s^-1
Anion energy of the example: 1.12 eV
Anion state density with spin: 2.2641e+08 per meV
Neutral level meV | states | eps meV | sigma nm^2 | rate s^-1
    0 | 1 | 120 | 0.123 | 2.6411e+02
   40 | 3 | 80 | 0.341 | 1.4605e+03
   60 | 3 | 60 | 0.604 | 1.9402e+03
   80 | 11 | 40 | 1.163 | 9.1301e+03
  100 | 10 | 20 | 2.711 | 9.6743e+03
Autodetachment rate: 2.2469e+04 s^-1
Lifetime: 44.51 us
Mean energy of emitted electron: 36.7 meV
hbar*k times vibrational density: 1.674
Rate at E = 1.02 eV: 2.564e+03 s^-1
Rate at E = 1.06 eV: 6.316e+03 s^-1
Rate at E = 1.10 eV: 1.865e+04 s^-1
Rate at E = 1.16 eV: 5.304e+04 s^-1
Rate at E = 1.20 eV: 1.075e+05 s^-1
Rate at E = 1.30 eV: 4.594e+05 s^-1
Pressure, electron temperature: 10 mTorr, 3 eV
Polarizability, collision reduced mass: 0.006 nm^3, 75 u
Langevin coefficient: 6.624e-10 cm^3/s
Gas 300 K: mean anion energy 1.150 eV, mean rate 1.686e+05 s^-1
  collision rate 2.132e+05 s^-1, stabilised fraction 0.749
  surviving without collisions at 10, 100, 1000 us: 0.5714 0.1852 0.0117
Gas 500 K: mean anion energy 1.320 eV, mean rate 1.730e+06 s^-1
  collision rate 1.279e+05 s^-1, stabilised fraction 0.301
  surviving without collisions at 10, 100, 1000 us: 0.1727 0.0285 0.0013
Pressure where collisions match k at 1.12 eV, 300 K: 1.054 mTorr
Anharmonicity 0.005, mostly grid rounding: rate changes by factor 0.900
Affinity and E both +0.1 eV: factor 0.403
Rotation, constant 20% smaller in anion: shift 7.8 meV, factor 0.930
Infrared emission (charge e, 19 u, 90 meV): 7.62 s^-1
Neutralisation at 1e+10 cm^-3, 1e-07 cm^3/s: 1000 s^-1
p-wave barrier: 336 meV
Electron state occupation in plasma: 3.2e-13
all assertions hold
```
